# Chebyshev Form of Phonon Transmission through N Periods of a Superlattice: a program that tests the result

```python
# Result under test: N identical lossless cells between equal outer media give
#   1/t_N = U_{N-1}/t - U_{N-2},   r_N/t_N = U_{N-1} r/t,
#   T_N = 1 / (1 + U_{N-1}^2 R/T),  U_{N-1} = sin(N phi)/sin(phi), cos(phi) = Re(1/t)
# r, t : displacement amplitudes of one cell in the same outer medium, taken at
#        the cell faces, time factor exp(-i omega t); R = |r|^2, T = |t|^2
# phi  : Bloch phase per cell; kappa : decay per cell of the amplitude in a gap
# Units: nm, ps, THz, km/s (= nm/ps), g/cm^3; impedance Z = rho v in 1e6 kg/(m^2 s)
import numpy as np
from scipy.constants import h, k as k_B
from scipy.integrate import simpson
from scipy.linalg import eigh
from scipy.optimize import brentq


def scatter(theta, z, z_in, z_out=None):
    """r and t of a layer stack from one linear system of all interface conditions."""
    z_out = z_in if z_out is None else z_out
    n = len(theta)
    A = np.zeros((2 * n + 2, 2 * n + 2), complex)
    b = np.zeros(2 * n + 2, complex)
    A[0, :3] = 1, -1, -1
    A[1, :3] = -z_in, -z[0], z[0]
    b[:2] = -1, -z_in
    for j in range(n):
        row, c = 2 * j + 2, 2 * j + 1
        e = np.exp(1j * theta[j])
        A[row, c], A[row, c + 1] = e, 1 / e
        A[row + 1, c], A[row + 1, c + 1] = z[j] * e, -z[j] / e
        if j < n - 1:
            A[row, c + 2], A[row, c + 3] = -1, -1
            A[row + 1, c + 2], A[row + 1, c + 3] = -z[j + 1], z[j + 1]
        else:
            A[row, c + 2], A[row + 1, c + 2] = -1, -z_out
    x = np.linalg.solve(A, b)
    return x[0], x[-1]


def chebyshev(n_cells, x):
    """U_{N-1}(x) and U_{N-2}(x) by recurrence."""
    upper, lower = 1.0 + 0 * x, 0.0 * x
    for _ in range(n_cells - 1):
        upper, lower = 2 * x * upper - lower, upper
    return upper, lower


# ---- general law: asymmetric three-layer cell in a foreign outer medium ----
d3, v3, rho3 = np.array([3., 2., 4.]), np.array([4., 8., 6.]), np.array([5., 3., 2.])
z3, z_foreign = rho3 * v3, 9.0
seen_band = seen_gap = False
for f in np.linspace(0.05, 1.5, 25):
    th = 2 * np.pi * f * d3 / v3
    r, t = scatter(th, z3, z_foreign)
    r_back, t_back = scatter(th[::-1], z3[::-1], z_foreign)
    assert abs(abs(r)**2 + abs(t)**2 - 1) < 1e-10
    assert abs(t_back - t) < 1e-10
    assert abs(r_back + t * np.conj(r) / np.conj(t)) < 1e-10
    c = (1 / t).real
    seen_band, seen_gap = seen_band or abs(c) < 1, seen_gap or abs(c) > 1
    # the half trace must not depend on the outer medium
    assert abs((1 / scatter(th, z3, 31.0)[1]).real - c) < 1e-9
    for n in (2, 5, 9):
        rn, tn = scatter(np.tile(th, n), np.tile(z3, n), z_foreign)
        u1, u2 = chebyshev(n, c)
        assert abs((u1 / t - u2) * tn - 1) < 1e-7
        assert abs(u1 * r / t * tn - rn) < 1e-7
        assert abs(abs(tn)**2 * (1 + u1**2 * abs(r / t)**2) - 1) < 1e-7
        if abs(c) < 1:
            phi = np.arccos(c)
            assert abs(u1 - np.sin(n * phi) / np.sin(phi)) < 1e-7
assert seen_band and seen_gap

# ---- GaAs/AlAs example, rough typical values ----
N = 15
planes = (14, 17)
a = 0.283
v = np.array([4.7, 5.6])
rho = np.array([5.3, 3.8])
d = a * np.array(planes)
Z = rho * v
zeta = Z[1] / Z[0]
tau = d / v


def cell(f):
    """Closed forms of 1/t and r/t, GaAs then AlAs, outer medium GaAs."""
    th1, th2 = 2 * np.pi * f * tau[0], 2 * np.pi * f * tau[1]
    inv_t = np.exp(-1j * th1) * (np.cos(th2) - 0.5j * (zeta + 1 / zeta) * np.sin(th2))
    return inv_t, 0.5j * (zeta - 1 / zeta) * np.sin(th2) * np.exp(1j * th1)


def T_formula(f, n=N):
    inv_t, ratio = cell(f)
    return 1 / (1 + chebyshev(n, inv_t.real)[0]**2 * abs(ratio)**2)


def T_direct(f, n=N):
    return abs(scatter(np.tile(2 * np.pi * f * tau, n), np.tile(Z, n), Z[0])[1])**2


for f in (0.07, 0.25, 0.29, 0.61, 1.13):
    r, t = scatter(2 * np.pi * f * tau, Z, Z[0])
    assert abs(cell(f)[0] - 1 / t) < 1e-10 and abs(cell(f)[1] - r / t) < 1e-10

f_mid = 1 / (2 * tau.sum())
edge = lambda f: cell(f)[0].real + 1
f_low, f_high = brentq(edge, 0.8 * f_mid, f_mid), brentq(edge, f_mid, 1.2 * f_mid)
f_res = brentq(lambda f: cell(f)[0].real - np.cos((N - 1) * np.pi / N), 0.8 * f_mid, f_low)


def bloch_frequencies(phi, per_layer=120):
    """Finite-element frequencies of the infinite superlattice at Bloch phase phi."""
    n = 2 * per_layer
    K, M = np.zeros((n, n), complex), np.zeros((n, n), complex)
    for e in range(n):
        layer = e // per_layer
        size = d[layer] / per_layer
        stiff, mass = rho[layer] * v[layer]**2 / size, rho[layer] * size / 6
        i, j = e, (e + 1) % n
        p = np.exp(1j * phi) if j == 0 else 1.0
        K[i, i] += stiff
        K[j, j] += stiff
        K[i, j] -= stiff * p
        K[j, i] -= stiff * np.conj(p)
        M[i, i] += 2 * mass
        M[j, j] += 2 * mass
        M[i, j] += mass * p
        M[j, i] += mass * np.conj(p)
    return np.sqrt(eigh(K, M, eigvals_only=True, subset_by_index=[0, 1])) / (2 * np.pi)


for phi in (0.2 * np.pi, 0.5 * np.pi, 0.9 * np.pi):
    for f in bloch_frequencies(phi):
        assert abs(cell(f)[0].real - np.cos(phi)) < 5e-4
fe_edges = bloch_frequencies(np.pi)
assert np.allclose(fe_edges, [f_low, f_high], rtol=5e-5)

# first band: N-1 full-transmission peaks at phi = m pi/N, and the lower envelope
grid = np.linspace(0.005, f_low * (1 - 1e-6), 3000)
T_band = np.array([T_direct(f) for f in grid])
top = np.where((T_band[1:-1] > T_band[:-2]) & (T_band[1:-1] > T_band[2:]))[0] + 1
assert len(top) == N - 1
m_found = N * np.arccos(cell(grid[top])[0].real) / np.pi
assert np.max(abs(m_found - np.arange(1, N))) < 0.05
assert abs(T_direct(f_res) - 1) < 1e-9
inv_t = cell(grid)[0]
envelope = (1 - inv_t.real**2) / inv_t.imag**2
assert np.all(T_band >= envelope - 1e-8) and np.min(T_band - envelope) < 1e-4

# band edge, gap bound and decay rate
T_edge = T_direct(f_low)
assert abs(T_edge - 1 / (1 + N**2 * abs(cell(f_low)[1])**2)) < 1e-7
for f in np.linspace(f_low, f_high, 22)[1:-1]:
    kap = np.arccosh(abs(cell(f)[0].real))
    assert T_direct(f) <= 1 / np.cosh(N * kap)**2 + 1e-9
kappa = np.arccosh(abs(cell(f_mid)[0].real))
slope = np.log(T_direct(f_mid, 41) / T_direct(f_mid, 40))
assert abs(slope + 2 * kappa) < 1e-4

# unequal outer media: at phi = m pi/N only the bare step is left
z_out = 0.5 * Z[0]
t_step = scatter(np.tile(2 * np.pi * f_res * tau, N), np.tile(Z, N), Z[0], z_out)[1]
T_step = z_out / Z[0] * abs(t_step)**2
assert abs(T_step - 4 * Z[0] * z_out / (Z[0] + z_out)**2) < 1e-9

# ---- heat carried by this one channel, relative to a perfect channel ----
temp = 5.0
x = np.linspace(1e-4, 25, 50001)
weight = x**2 * np.exp(-x) / (1 - np.exp(-x))**2
f_x = x * k_B * temp / h * 1e-12
assert abs(simpson(weight, x=x) - np.pi**2 / 3) < 1e-3
heat_ratio = simpson(weight * T_formula(f_x), x=x) / simpson(weight, x=x)
in_gap = (f_x > f_low) & (f_x < f_high)
gap_share = simpson(weight[in_gap], x=x[in_gap]) / simpson(weight, x=x)

# ---- size of neglected effects ----


def T_chain(f):
    """Transmission of the same stack built from discrete atomic planes."""
    kind = np.array([0] * 3 + ([0] * planes[0] + [1] * planes[1]) * N + [0] * 3)
    C, m = (rho * v**2)[kind], (rho * a)[kind]
    bond = 2 / (a / C[:-1] + a / C[1:])
    w2 = (2 * np.pi * f)**2
    z = np.exp(1j * np.arccos(1 - m[0] * w2 / (2 * bond[0])))
    right, here = z, np.ones_like(z)
    for n in range(len(kind) - 2, 0, -1):
        left = here + (bond[n] * (here - right) - m[n] * w2 * here) / bond[n - 1]
        right, here = here, left
    return 1 / abs((right - here / z) / (z - 1 / z))**2


fine = f_mid * np.linspace(0.97, 1.03, 4001)
chain, smooth = T_chain(fine), T_formula(fine)
assert abs(chain.min() / smooth.min() - 1) < 0.02
chain_shift = (fine[np.argmin(chain)] - fine[np.argmin(smooth)]) * 1e3

rng = np.random.default_rng(1)
samples = 400
rough_mid, rough_res = [], []
for _ in range(samples):
    thick = np.tile(d, N) + a * rng.choice([-1, 0, 0, 1], 2 * N)
    delay = thick / np.tile(v, N)
    for f, store in ((f_mid, rough_mid), (f_res, rough_res)):
        store.append(abs(scatter(2 * np.pi * f * delay, np.tile(Z, N), Z[0])[1])**2)

mfp = 1000.0


def T_damped(f):
    q = 2 * np.pi * f / v + 0.5j / mfp
    return abs(scatter(np.tile(q * d, N), np.tile(rho * 2 * np.pi * f / q, N), Z[0])[1])**2


def oblique_centre(angle):
    s = np.sin(angle)
    return 1 / (2 * (tau[0] * np.cos(angle) + tau[1] * np.sqrt(1 - (s * v[1] / v[0])**2)))


angle = brentq(lambda q: oblique_centre(q) - f_high, 0, 0.9)
x_peak = brentq(lambda q: 3 * (1 - np.exp(-q)) - q, 1, 5)

# ---- output ----
print(f"periods N = {N}; monolayers GaAs, AlAs = {planes[0]}, {planes[1]}")
print(f"monolayer spacing (rough) = {a:.3f} nm")
print(f"sound velocity GaAs, AlAs (rough) = {v[0]:.1f}, {v[1]:.1f} km/s")
print(f"density GaAs, AlAs (rough) = {rho[0]:.1f}, {rho[1]:.1f} g/cm^3")
print(f"layer thickness GaAs, AlAs = {d[0]:.3f}, {d[1]:.3f} nm")
print(f"stack length = {N * d.sum():.1f} nm")
print(f"impedance GaAs, AlAs = {Z[0]:.2f}, {Z[1]:.2f} 1e6 kg/(m^2 s)")
print(f"impedance ratio zeta = {zeta:.4f}")
print(f"transit time GaAs, AlAs = {tau[0]:.4f}, {tau[1]:.4f} ps")
print(f"gap: lower edge, centre, upper edge = {f_low:.4f}, {f_mid:.4f}, {f_high:.4f} THz")
print(f"gap edges from finite elements = {fe_edges[0]:.4f}, {fe_edges[1]:.4f} THz")
print(f"gap width = {(f_high - f_low) * 1e3:.2f} GHz")
for name, f in (("band", 0.25), ("gap centre", f_mid)):
    it, rt = cell(f)
    print(f"[{name}] frequency = {f:.4f} THz")
    print(f"[{name}] theta1, theta2 = {2*np.pi*f*tau[0]:.4f}, {2*np.pi*f*tau[1]:.4f} rad")
    print(f"[{name}] 1/t = {it.real:.5f} {it.imag:+.5f} i")
    print(f"[{name}] r/t = {rt.real:.5f} {rt.imag:+.5f} i")
    print(f"[{name}] one cell R/T, T = {abs(rt)**2:.5f}, {1/abs(it)**2:.5f}")
    if abs(it.real) < 1:
        print(f"[{name}] Bloch phase phi = {np.arccos(it.real):.4f} rad")
        print(f"[{name}] lower envelope of T_N = {(1-it.real**2)/it.imag**2:.4f}")
    else:
        print(f"[{name}] decay kappa = {kappa:.5f} per cell")
        print(f"[{name}] bound sech^2(N kappa) = {1/np.cosh(N*kappa)**2:.5f}")
    print(f"[{name}] U_(N-1) = {chebyshev(N, it.real)[0]:.4f}")
    print(f"[{name}] T_N formula, direct = {T_formula(f):.5f}, {T_direct(f):.5f}")
print(f"ln T change from 40 to 41 cells at gap centre = {slope:.5f}")
print(f"lower edge: one-cell R/T, T_N = {abs(cell(f_low)[1])**2:.5f}, {T_edge:.4f}")
print(f"full-transmission peaks counted in first band = {len(top)}")
print(f"last resonance below gap: f, T_N = {f_res:.4f} THz, {T_direct(f_res):.5f}")
print(f"same resonance, exit impedance halved: T_N = {T_step:.4f}")
print(f"temperature for heat example = {temp:.1f} K")
print(f"channel heat conductance / perfect channel = {heat_ratio:.4f}")
print(f"share of perfect-channel conductance in first gap = {gap_share:.4f}")
print(f"temperature with Planck energy peak at gap centre = {h*f_mid*1e12/(x_peak*k_B):.2f} K")
print(f"atomic planes: shift of transmission minimum = {chain_shift:.3f} GHz")
print(f"atomic planes: minimum T_N, continuum = {chain.min():.5f}, {smooth.min():.5f}")
print(f"thickness errors: samples = {samples}; +1 or -1 monolayer, chance 1/4 each")
print(f"thickness errors: mean T_N at gap centre = {np.mean(rough_mid):.4f}")
print(f"thickness errors: mean T_N at last resonance = {np.mean(rough_res):.4f}")
print(f"damping: energy mean free path (rough, 300 K) = {mfp:.0f} nm")
print(f"damping: T_N at gap centre = {T_damped(f_mid):.5f}")
print(f"damping: T_N at last resonance = {T_damped(f_res):.4f}")
print(f"angle in GaAs moving gap centre to upper edge = {np.degrees(angle):.1f} degrees")
print("success")
```

It prints:

```
periods N = 15; monolayers GaAs, AlAs = 14, 17
monolayer spacing (rough) = 0.283 nm
sound velocity GaAs, AlAs (rough) = 4.7, 5.6 km/s
density GaAs, AlAs (rough) = 5.3, 3.8 g/cm^3
layer thickness GaAs, AlAs = 3.962, 4.811 nm
stack length = 131.6 nm
impedance GaAs, AlAs = 24.91, 21.28 1e6 kg/(m^2 s)
impedance ratio zeta = 0.8543
transit time GaAs, AlAs = 0.8430, 0.8591 ps
gap: lower edge, centre, upper edge = 0.2790, 0.2938, 0.3085 THz
gap edges from finite elements = 0.2790, 0.3085 THz
gap width = 29.42 GHz
[band] frequency = 0.2500 THz
[band] theta1, theta2 = 1.3241, 1.3495 rad
[band] 1/t = -0.90425 -0.45403 i
[band] r/t = 0.14963 -0.03767 i
[band] one cell R/T, T = 0.02381, 0.97675
[band] Bloch phase phi = 2.7004 rad
[band] lower envelope of T_N = 0.8845
[band] U_(N-1) = 0.7689
[band] T_N formula, direct = 0.98612, 0.98612
[gap centre] frequency = 0.2938 THz
[gap centre] theta1, theta2 = 1.5559, 1.5857 rad
[gap centre] 1/t = -1.01243 -0.00018 i
[gap centre] r/t = 0.15812 -0.00235 i
[gap centre] one cell R/T, T = 0.02501, 0.97560
[gap centre] decay kappa = 0.15748 per cell
[gap centre] bound sech^2(N kappa) = 0.03488
[gap centre] U_(N-1) = 33.2649
[gap centre] T_N formula, direct = 0.03488, 0.03488
ln T change from 40 to 41 cells at gap centre = -0.31497
lower edge: one-cell R/T, T_N = 0.02491, 0.1514
full-transmission peaks counted in first band = 14
last resonance below gap: f, T_N = 0.2693 THz, 1.00000
same resonance, exit impedance halved: T_N = 0.8889
temperature for heat example = 5.0 K
channel heat conductance / perfect channel = 0.9266
share of perfect-channel conductance in first gap = 0.0460
temperature with Planck energy peak at gap centre = 5.00 K
atomic planes: shift of transmission minimum = -0.119 GHz
atomic planes: minimum T_N, continuum = 0.03441, 0.03488
thickness errors: samples = 400; +1 or -1 monolayer, chance 1/4 each
thickness errors: mean T_N at gap centre = 0.0395
thickness errors: mean T_N at last resonance = 0.8648
damping: energy mean free path (rough, 300 K) = 1000 nm
damping: T_N at gap centre = 0.03298
damping: T_N at last resonance = 0.8106
angle in GaAs moving gap centre to upper edge = 16.1 degrees
success
```
